# How a Resistivity Size Effect Masquerades as Lost Linewidth: verification in Python

```python
"""
Result under test: lines with resistivity rho0*(1 + a/W) have a conductance
that, extrapolated from wide lines, vanishes near W = a, as if a width a of
metal were missing, although no metal is missing.

Symbols: W metal width, a size-effect length, rho0 wide-line resistivity,
h line height, L line length, d real lost width (drawn minus metal width),
lam mean free path, R grain-boundary reflection coefficient, D grain size.
Widths are in nm inside the program, resistivities in ohm m.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

NM = 1e-9
MICROOHM_CM = 1e-8

# Rough typical values for copper damascene lines
rho0 = 2.0 * MICROOHM_CM
a = 40.0
height = 200.0
length = 100e-6
widths = np.array([200.0, 300.0, 400.0, 600.0, 800.0, 1000.0])
real_loss = 6.0
rho_slope = 0.0068 * MICROOHM_CM      # per kelvin, near room temperature
electron_density = 8.5e28             # per cubic metre
grain_cap = 500.0
liner_rho = 200.0 * MICROOHM_CM
T_ref, T_step, T_hot = 300.0, 320.0, 400.0


def conductance(width, resistivity):
    """Conductance in siemens from the definition h W / (rho L)."""
    return height * NM * width * NM / (resistivity * length)


def simple_rho(width, bulk=rho0, size=a):
    return bulk * (1 + size / width)


def crossing(x, y, weights=None):
    """Zero of the least-squares straight line through (x, y)."""
    slope, offset = np.polyfit(x, y, 1, w=weights)
    return -offset / slope


# --- Two-point extrapolation against its closed form
for w1, w2 in [(50.0, 90.0), (200.0, 1000.0), (30.0, 4000.0)]:
    g1, g2 = (conductance(w, simple_rho(w)) for w in (w1, w2))
    zero = w1 - g1 * (w2 - w1) / (g2 - g1)
    assert abs(zero - 1 / (1 / a + 1 / w1 + 1 / w2)) < 1e-7

# --- Tangent crossing by finite differences, and the wide-line limit


def tangent_crossing(width, power=1.0):
    def g(w):
        return w / (1 + (a / w) ** power)
    step = 1e-4 * width
    return width - g(width) * 2 * step / (g(width + step) - g(width - step))


for w in (60.0, 200.0, 1000.0):
    assert abs(tangent_crossing(w) - a / (1 + 2 * a / w)) < 1e-3
very_wide = 1e4 * a
assert abs(tangent_crossing(very_wide) / a - 1) < 1e-3
# Among pure power laws for the excess resistivity, only 1/W gives a
# finite, nonzero crossing in the wide-line limit
assert abs(tangent_crossing(very_wide, 2.0)) < 0.01 * a
assert tangent_crossing(very_wide, 0.5) > 10 * a

# --- Least-squares crossing lies between the two end tangents
G = conductance(widths, simple_rho(widths))
low = a / (1 + 2 * a / widths[0])
high = a / (1 + 2 * a / widths[-1])
fit_zero = crossing(widths, G)
fit_zero_relative = crossing(widths, G, 1 / G)
assert low < fit_zero < high and low < fit_zero_relative < high
slope, offset = np.polyfit(widths, G, 1)
line_G = slope * widths + offset
residual = np.max(np.abs(line_G / G - 1))
apparent_rho = height * NM * NM / (slope * length)
apparent_width = G[0] / slope

# --- Microscopic origin at diffuse sidewalls
nodes, node_weights = np.polynomial.legendre.leggauss(80)
mu, mu_weight = (nodes + 1) / 2, node_weights / 2


def wall_width(width, lam):
    """Width of bulk metal that conducts like a diffuse-walled line."""
    missing = mu * (1 - mu**2) * (1 - np.exp(-width / (lam * mu)))
    return width - 1.5 * lam * np.sum(mu_weight * missing)


def wall_width_transport(width, lam, steps=4000):
    """Same quantity by stepping the transport equation from the wall."""
    dx = width / steps
    s = dx / (lam * mu)
    g = np.zeros_like(mu)
    total = np.zeros_like(mu)
    for _ in range(steps):
        g = (g + s) / (1 + s)
        total += g * dx
    return 1.5 * np.sum(mu_weight * (1 - mu**2) * total)


k_fermi = (3 * np.pi**2 * electron_density) ** (1 / 3)
rho_lam = const.hbar * k_fermi / (electron_density * const.e**2)


def bulk_rho(T):
    return rho0 + rho_slope * (T - T_ref)


def free_path(T):
    return rho_lam / bulk_rho(T) / NM


lam = free_path(T_ref)
for T in (T_ref, T_hot):
    for w in (60.0, 200.0):
        difference = wall_width_transport(w, free_path(T)) \
            - wall_width(w, free_path(T))
        assert abs(difference) < 0.01
    lost = 200.0 - wall_width_transport(200.0, free_path(T))
    assert abs(lost - 3 * free_path(T) / 8) < 0.02

# --- Grain boundaries with grain size equal to line width
a_wall = 3 * lam / 8
a_grain = a - a_wall
ratio = a_grain / (1.5 * lam)         # R/(1-R) needed for the chosen a
reflection = ratio / (1 + ratio)
assert 0.1 < reflection < 0.6


def grain_factor(width, path):
    """Conductivity relative to bulk, Mayadas-Shatzkes model."""
    alpha = path * ratio / width
    return 3 * quad(lambda m: m**3 / (m + alpha), 0, 1)[0]


wide = 1e5
assert abs(wide * (1 - grain_factor(wide, lam)) - a_grain) < 0.05


def fuller_rho(width, T):
    """Wall and grain resistivities added, each without expansion."""
    path = free_path(T)
    wall = width / wall_width(width, path)
    return bulk_rho(T) * (wall + 1 / grain_factor(width, path) - 1)


def fuller_G(metal_widths, T):
    return np.array([conductance(w, fuller_rho(w, T)) for w in metal_widths])


fuller_zero = crossing(widths, fuller_G(widths, T_ref))
assert abs(fuller_zero - fit_zero) < 0.25 * a

# --- Real loss adds to the false one; heating separates them
metal = widths - real_loss
lossy_zero = crossing(widths, conductance(metal, simple_rho(metal)))
assert real_loss + a / (1 + 2 * a / metal[0]) < lossy_zero
assert lossy_zero < real_loss + a / (1 + 2 * a / metal[-1])


def thermal_crossing(metal_widths):
    """Zero of the straight line through 1/(dR/dT) against drawn width."""
    rise = 1 / fuller_G(metal_widths, T_step) - 1 / fuller_G(metal_widths, T_ref)
    return crossing(widths, (T_step - T_ref) / rise)


thermal_intact = thermal_crossing(widths)
thermal_lossy = thermal_crossing(metal)
assert abs(thermal_intact) < 3.0
assert abs(thermal_lossy - real_loss) < 3.0

a_hot = a * rho0 / bulk_rho(T_hot)
hot_zero = crossing(widths, conductance(
    widths, simple_rho(widths, bulk_rho(T_hot), a_hot)))
fuller_hot_zero = crossing(widths, fuller_G(widths, T_hot))
assert fuller_hot_zero < fuller_zero - 3.0
assert abs(fuller_hot_zero - hot_zero) < 0.25 * a

# --- Grain size that stops growing at grain_cap
capped = rho0 * (1 + a_wall / widths + a_grain / np.minimum(widths, grain_cap))
capped_G = conductance(widths, capped)
capped_zero = crossing(widths, capped_G)
beyond = widths > grain_cap
capped_wide_zero = crossing(widths[beyond], capped_G[beyond])
a_left = a_wall / (1 + a_grain / grain_cap)
assert a_left / (1 + 2 * a_left / 600.0) < capped_wide_zero < a_left

# --- Sidewall liner conduction as an equivalent width of copper
liner_width = real_loss * rho0 / liner_rho

# --- A narrow line exposes the straight-line reading
narrow = 60.0
narrow_simple = conductance(narrow, simple_rho(narrow))
narrow_fuller = fuller_G([narrow], T_ref)[0]
narrow_line = slope * narrow + offset
assert narrow_fuller > 1.2 * narrow_line
G_at_a = conductance(a, simple_rho(a))
bulk_at_a = conductance(a, rho0)

print(f"wide-line resistivity rho0: {rho0/MICROOHM_CM:.2f} microohm cm")
print(f"size-effect length a: {a:.1f} nm")
print(f"line height: {height:.0f} nm; length: {length*1e6:.0f} um")
for w, g, fitted in zip(widths, G, line_G):
    print(f"W = {w:.0f} nm: G = {g*1e3:.3f} mS, fitted line {fitted*1e3:.3f} mS")
print(f"fitted slope: {slope*1e3:.5f} mS/nm")
print(f"fitted zero crossing: {fit_zero:.2f} nm")
print(f"crossing with relative weights: {fit_zero_relative:.2f} nm")
print(f"lower and upper bounds: {low:.2f} nm, {high:.2f} nm")
print(f"largest relative misfit of the line: {residual*100:.2f} %")
print(f"apparent resistivity: {apparent_rho/MICROOHM_CM:.4f} microohm cm")
print(f"apparent width of the 200 nm line: {apparent_width:.1f} nm")
print(f"G at W = a: {G_at_a*1e3:.3f} mS; bulk value {bulk_at_a*1e3:.3f} mS")
print(f"electron density (rough): {electron_density:.2e} m^-3")
print(f"rho0*lam, free electrons: {rho_lam:.3e} ohm m^2")
print(f"mean free path at {T_ref:.0f} K: {lam:.2f} nm")
print(f"wall part of a: {a_wall:.2f} nm; per wall {a_wall/2:.2f} nm")
print(f"grain-boundary part of a: {a_grain:.2f} nm")
print(f"reflection coefficient R needed: {reflection:.3f}")
print(f"crossing, fuller scattering law: {fuller_zero:.2f} nm")
print(f"real lost width, second set: {real_loss:.1f} nm")
print(f"crossing, second set: {lossy_zero:.2f} nm")
print(f"resistivity slope: {rho_slope/MICROOHM_CM:.4f} microohm cm/K")
print(f"thermal method temperatures: {T_ref:.0f} K and {T_step:.0f} K")
print(f"thermal crossing, no real loss, fuller law: {thermal_intact:.2f} nm")
print(f"thermal crossing, second set, fuller law: {thermal_lossy:.2f} nm")
print(f"rho0 at {T_hot:.0f} K: {bulk_rho(T_hot)/MICROOHM_CM:.2f} microohm cm")
print(f"a at {T_hot:.0f} K: {a_hot:.2f} nm")
print(f"crossing at {T_hot:.0f} K, simple law: {hot_zero:.2f} nm")
print(f"crossing at {T_hot:.0f} K, fuller law: {fuller_hot_zero:.2f} nm")
print(f"grain size cap: {grain_cap:.0f} nm")
print(f"crossing with capped grains, all widths: {capped_zero:.2f} nm")
print(f"crossing with capped grains, W > cap: {capped_wide_zero:.2f} nm")
print(f"liner resistivity (rough): {liner_rho/MICROOHM_CM:.0f} microohm cm")
print(f"liner conduction as copper width: {liner_width:.3f} nm")
print(f"G at {narrow:.0f} nm, simple law: {narrow_simple*1e3:.3f} mS")
print(f"G at {narrow:.0f} nm, fuller law: {narrow_fuller*1e3:.3f} mS")
print(f"G at {narrow:.0f} nm, extrapolated line: {narrow_line*1e3:.3f} mS")
print("no test failed")
```

Output:

```
wide-line resistivity rho0: 2.00 microohm cm
size-effect length a: 40.0 nm
line height: 200 nm; length: 100 um
W = 200 nm: G = 16.667 mS, fitted line 16.553 mS
W = 300 nm: G = 26.471 mS, fitted line 26.495 mS
W = 400 nm: G = 36.364 mS, fitted line 36.436 mS
W = 600 nm: G = 56.250 mS, fitted line 56.320 mS
W = 800 nm: G = 76.190 mS, fitted line 76.204 mS
W = 1000 nm: G = 96.154 mS, fitted line 96.088 mS
fitted slope: 0.09942 mS/nm
fitted zero crossing: 33.50 nm
crossing with relative weights: 32.27 nm
lower and upper bounds: 28.57 nm, 37.04 nm
largest relative misfit of the line: 0.68 %
apparent resistivity: 2.0117 microohm cm
apparent width of the 200 nm line: 167.6 nm
G at W = a: 2.000 mS; bulk value 4.000 mS
electron density (rough): 8.50e+28 m^-3
rho0*lam, free electrons: 6.574e-16 ohm m^2
mean free path at 300 K: 32.87 nm
wall part of a: 12.33 nm; per wall 6.16 nm
grain-boundary part of a: 27.67 nm
reflection coefficient R needed: 0.359
crossing, fuller scattering law: 33.52 nm
real lost width, second set: 6.0 nm
crossing, second set: 39.39 nm
resistivity slope: 0.0068 microohm cm/K
thermal method temperatures: 300 K and 320 K
thermal crossing, no real loss, fuller law: -0.26 nm
thermal crossing, second set, fuller law: 5.73 nm
rho0 at 400 K: 2.68 microohm cm
a at 400 K: 29.85 nm
crossing at 400 K, simple law: 26.07 nm
crossing at 400 K, fuller law: 26.04 nm
grain size cap: 500 nm
crossing with capped grains, all widths: 24.10 nm
crossing with capped grains, W > cap: 11.33 nm
liner resistivity (rough): 200 microohm cm
liner conduction as copper width: 0.060 nm
G at 60 nm, simple law: 3.600 mS
G at 60 nm, fuller law: 3.571 mS
G at 60 nm, extrapolated line: 2.634 mS
no test failed
```
